\section*{Three cRPA schemes for entangled bands compared on a two-orbital chain, part 1}

(Sections cited here and not found follow in the second part.)

\section{Definitions and conventions}

The constrained random-phase approximation (cRPA) splits the independent-particle polarization as $P=P_d+P_r$. Here $P_d$ is the screening inside a correlated subspace, which a later many-body calculation will treat, and $U=(1-vP_r)^{-1}v$ is the interaction screened by the rest. If the correlated orbital is spread over several bands, $P_d$ is not unique. Three definitions are considered: disentanglement, weighting and projection. They are compared here in the static limit at temperature $T$, with $\beta=1/k_BT$, $f(E)=1/(e^{\beta(E-\mu)}+1)$, SI units and two equivalent spins. For symmetric matrices $A\ge B$ means that $A-B$ has no negative eigenvalue. $\langle\cdot\rangle$ is the average $N^{-1}\sum_k$.

A chain along $z$ with spacing $a$ and $N$ cells carries two orthonormal real orbitals per site, $\phi_d=N_d(2z^2-x^2-y^2)e^{-\alpha_dr^2}$ and $\phi_s=N_se^{-\alpha_sr^2}$, with $N_d,N_s>0$. The correlated orbital is $d$; $\Pi$ projects on it and $Q=1-\Pi$. In the basis $(d,s)$,
\begin{equation}
H(k)=\begin{pmatrix}\epsilon_d&V\\ V&\epsilon_s\end{pmatrix},\quad \epsilon_d=2t_d\cos ka,\quad \epsilon_s=-2t_s\cos ka,
\end{equation}
with $t_d,t_s>0$ and $V$ real. With $\Delta=\epsilon_d-\epsilon_s$ and $E=\sqrt{\Delta^2+4V^2}$ the bands are $E_\pm=\tfrac12(\epsilon_d+\epsilon_s)\pm\tfrac12E$. Define $\varphi$ by $\cos2\varphi=\Delta/E$, $\sin2\varphi=2V/E$. The eigenvectors $(c_d,c_s)$ are $(\cos\varphi,\sin\varphi)$ for $E_+$ and $(-\sin\varphi,\cos\varphi)$ for $E_-$. The $d$ weight $p=c_d^2$ obeys
\begin{equation}
p_\pm=\tfrac12(1\pm\Delta/E),\qquad p_++p_-=1,\qquad p(1-p)=\tfrac14\sin^22\varphi=V^2/E^2 .
\label{p}
\end{equation}
The bare levels cross at $k=\pm k_c$, $k_ca=\pi/2$, at energy $\epsilon_c=0$. The filling $n$ per cell is fixed and $\mu$ follows from it.

Orbitals on different sites are treated as orthogonal, and their overlap densities are neglected. This is a model assumption: with the Gaussians of the worked example, neighbouring $s$ orbitals overlap by $e^{-\alpha_sa^2/2}=0.29$, so the numbers illustrate the schemes and do not describe a particular material. The density operator is then $\sum_{R,a}\rho_a(\mathbf r-R\hat z)O_a(R)$ with $\rho_1=\phi_d^2$, $\rho_2=\phi_s^2$, $\rho_3=\phi_d\phi_s$ and $O_1=d^\dagger d$, $O_2=s^\dagger s$, $O_3=d^\dagger s+s^\dagger d$, summed over spin. The charges $\int\rho_a\,d^3r$ form the vector $u=(1,1,0)$. Dropping $\rho_3$ is a tempting simplification, but it removes all $d$--$s$ screening at $V=0$.

\section{Interaction, polarization and screening}

\paragraph{Coulomb matrix.} A constant $\varepsilon_b$ stands for screening by bands outside the model. In Fourier form $v_{ab}(R)=\int\frac{d^3k}{(2\pi)^3}\frac{e^2}{\varepsilon_0\varepsilon_bk^2}\tilde\rho_a\tilde\rho_b\,e^{ik_zR}$, where $\tilde\rho_a$ is real because $\rho_a$ is even under inversion. In $v(q)=\sum_Re^{-iqR}v(R)$ use $\sum_Re^{i(k_z-q)R}=\frac{2\pi}{a}\sum_G\delta(k_z-q-G)$, and, by axial symmetry, $\int d^2k_\perp/(2\pi)^2=\int dt/4\pi$ with $t=k_\perp^2$:
\begin{equation}
v_{ab}(q)=K\sum_G\int_0^\infty\!dt\,\frac{\tilde\rho_a\tilde\rho_b}{t+(q+G)^2}\bigg|_{k_z=q+G},\qquad K=\frac{e^2}{4\pi\varepsilon_0\varepsilon_ba}.
\label{v}
\end{equation}
This is a Gram matrix of three independent functions with positive weight, so $v>0$. The transform of $e^{-\gamma r^2}$ is $g_\gamma=(\pi/\gamma)^{3/2}e^{-k^2/4\gamma}$, and a factor $x_j$ becomes $i\partial/\partial k_j$, so the factor $2z^2-x^2-y^2$ becomes $D=-(2\partial_{k_z}^2-\partial_{k_x}^2-\partial_{k_y}^2)$. Hence $\tilde\rho_1=N_d^2D^2g_{2\alpha_d}$, $\tilde\rho_2=e^{-k^2/8\alpha_s}$ and $\tilde\rho_3=N_dN_sDg_\gamma$ with $\gamma=\alpha_d+\alpha_s$. Since $\partial_j^2g_\gamma=(k_j^2/4\gamma^2-1/2\gamma)g_\gamma$ and the constants cancel ($2-1-1=0$), $Dg_\gamma=-(2k_z^2-t)g_\gamma/4\gamma^2$. Normalization gives $N_s^2=(2\alpha_s/\pi)^{3/2}$ and $N_d^{-2}=3(\pi/2\alpha_d)^{3/2}/(2\alpha_d)^2$; the latter follows from the Gaussian moment $(12+3+3+2-4-4)\sigma^4=12\sigma^4$ with $\sigma^2=1/4\alpha_d$. Because $\tilde\rho_a(0)=u_a$, the $G=0$ term diverges at small $t$:
\begin{equation}
v(q)=v_0(q)+L\,uu^T,\qquad L=-2K\ln qa,\qquad v_0\ \text{finite as } q\to0 .
\label{log}
\end{equation}

\paragraph{Polarization.} The one-particle density matrix $\hat\rho=f(H)$ commutes with $H$. The first-order part of $[H,\hat\rho]=0$ is $(E-E')\delta\hat\rho_{EE'}=(f-f')\delta H_{EE'}$, so $\delta\hat\rho=F\,\delta H$ elementwise with $F(E,E')=(f-f')/(E-E')$; at fixed $\mu$ the diagonal limit is $\partial f/\partial E$. As $f$ decreases, $F<0$. Take $\delta H=\sum_{R,b}\Phi_be^{iqR}O_b(R)$. Between Bloch states $(n,k)$ and $(m,k+q)$, the second marked by a prime, each normalized by $N^{-1/2}$, the cell sum gives $\delta H=\sum_b\Phi_bM_b$, and $\langle nk|O_a(R)|m\,k{+}q\rangle=M_ae^{iqR}/N$, with
\begin{equation}
M=(c_dc_d',\;c_sc_s',\;c_dc_s'+c_sc_d').
\end{equation}
Thus $\delta\langle O_a(R)\rangle=\sum_bP_{ab}\Phi_be^{iqR}$, where the factor 2 counts spin:
\begin{equation}
P(q)=\frac2N\sum_{k,n,m}F(E_{nk},E_{m,k+q})\,MM^T\le0 .
\label{P}
\end{equation}
Each term is a negative number times $MM^T\ge0$.

\paragraph{Screening.} A test charge wave creates $\Phi=\Phi_{\rm ext}+vP\Phi$, so $W=(1-vP)^{-1}v$ and $W^{-1}=v^{-1}(1-vP)=v^{-1}-P$. Likewise
\begin{equation}
U^{-1}=v^{-1}-P_r=W^{-1}+P_d,\qquad W=U+WP_dU,
\label{dyson}
\end{equation}
the second form being the first multiplied by $W$ on the left and $U$ on the right. The Hubbard parameter is $U_{\rm loc}=N^{-1}\sum_qU_{11}(q)$. A repulsive model interaction requires $U>0$, that is $v^{-1}-P_r>0$, and a scheme is called stable below where this holds. This differs from the thermodynamic stability of a medium, which requires that the response $P_r(1-vP_r)^{-1}$ have no positive eigenvalue.

One inequality is needed: $A\ge B>0$ implies $A^{-1}\le B^{-1}$. Indeed $B^{-1/2}AB^{-1/2}\ge1$ has eigenvalues at least 1, so its inverse $B^{1/2}A^{-1}B^{1/2}\le1$.

\section{The three schemes}

\paragraph{Disentanglement.} Replace $H$ by $\tilde H=\Pi H\Pi+QHQ={\rm diag}(\epsilon_d,\epsilon_s)$, refit $\tilde\mu$ to $n$, and set $P_r=\tilde P-\tilde P_d$ with both terms built from $\tilde H$. The states are pure, so $M=e_1$ for $d\to d$, $e_2$ for $s\to s$ and $e_3$ for $d\leftrightarrow s$, up to signs that cancel in $MM^T$. Then $\tilde P={\rm diag}(\chi_{dd},\chi_{ss},\chi_{ds})$ with $\chi_{dd}=2\langle F(\epsilon_d,\epsilon_d')\rangle$, $\chi_{ss}=2\langle F(\epsilon_s,\epsilon_s')\rangle$, $\chi_{ds}=2\langle F(\epsilon_d,\epsilon_s')+F(\epsilon_s,\epsilon_d')\rangle$, and
\begin{equation}
P_r^{\rm dis}={\rm diag}(0,\chi_{ss},\chi_{ds}).
\end{equation}
Neither $\tilde H$ nor $\tilde\mu$ contains $V$, so $U^{\rm dis}$ is independent of $V$ as long as the orbital defining $\Pi$ is held fixed. From $\tilde P\le P_r\le0$ follows $\tilde W^{-1}\ge U^{-1}\ge v^{-1}>0$, hence $\tilde W\le U^{\rm dis}\le v$. Let $r=\{2,3\}$, $\chi={\rm diag}(\chi_{ss},\chi_{ds})=-|\chi|$ and $y=\chi U_{r1}$. The equation $U=v+vP_rU$ gives $U_{11}=v_{11}+v_{1r}y$ and $\chi^{-1}y=v_{r1}+v_{rr}y$. Solving the second for $y$,
\begin{equation}
U^{\rm dis}_{11}=v_{11}-v_{1r}\left(v_{rr}+|\chi|^{-1}\right)^{-1}v_{r1}.
\label{dis}
\end{equation}
Since $\tilde P_d=\chi_{dd}e_1e_1^T$, Eq.~(\ref{dyson}) reads $\tilde W_{11}=U_{11}+\tilde W_{11}\chi_{dd}U_{11}$, or $\tilde W_{11}=U_{11}/(1-U_{11}\chi_{dd})$. Rescreening returns $\tilde W$, not the $W$ of the true bands. Both terms must come from $\tilde H$: $P-\tilde P_d$ with the true $P$ is not a sum of negative terms and can be indefinite. In the worked example its $(1,3)$ block has determinant $5.38\times12.26-9.19^2<0$ in the units used there.

\paragraph{Weighting.} Each transition in Eq.~(\ref{P}) enters $P_d$ with the probability $pp'$ that both states are $d$:
\begin{equation}
P_r^{\rm w}=\frac2N\sum(1-pp')F\,MM^T .
\end{equation}
As $0\le pp'\le1$, both $P_d$ and $P_r$ are negative semidefinite, so $P\le P_r\le0$ and $W\le U^{\rm w}\le v$. The vertex $M$ is unchanged, so $P_d$ has elements in channels 2 and 3, and $W_{11}=U_{11}+\sum_{ab}W_{1a}P_{d,ab}U_{b1}$ does not close in the $d$ space. Conversely $P_{r,11}=\frac2N\sum(1-pp')pp'F\neq0$, because $M_1^2=pp'$: some $d$-density screening, including intraband metallic screening, stays in $P_r$ and is counted twice if the $d$-only model responds with the full $P_{11}$.

\paragraph{Projector.} The states are replaced by $\Pi\psi_n=\sum_m\psi_m\langle\psi_m|\Pi|\psi_n\rangle$, with energies and occupations kept. This sets $c_s\to0$ in both vertices, $\bar M=(c_dc_d',0,0)$, so $P_d=P_{11}e_1e_1^T$ and
\begin{equation}
P_r^{\rm p}=\begin{pmatrix}0&b^T\\ b&P_{rr}\end{pmatrix},\qquad b=(P_{12},P_{13})^T .
\end{equation}
Keeping only $m=n$ gives $p\,\psi_n$ and transition weights $p^2p'^2$, which is neither this scheme nor weighting. The $11$ element of Eq.~(\ref{dyson}) is $W_{11}=U_{11}+W_{11}P_{11}U_{11}$, so
\begin{equation}
U^{\rm p}_{11}=W_{11}/S,\qquad S(q)=1+P_{11}W_{11}.
\label{prj}
\end{equation}
Rescreening with the true $d$ response returns the true $W_{11}$. The price is the sign of $P_r$. For $x=(1,\lambda b)$, $x^TP_rx=2\lambda|b|^2+\lambda^2b^TP_{rr}b>0$ for small $\lambda>0$, so $P_r$ has a positive eigenvalue whenever $b\ne0$. Writing $U^{-1}=W^{-1/2}(1+P_{11}ww^T)W^{-1/2}$ with $w=W^{1/2}e_1$, the bracket has eigenvalues $1,1,1+P_{11}|w|^2=S$. Stability in the sense $U>0$ is therefore equivalent to $S>0$. Even then $U\le v$ fails when $b\ne0$, since it would imply $U^{-1}\ge v^{-1}$ and hence $P_r\le0$. A simple zero of $S$ is a pole of $U(q)$: since $W_{11}>0$, $U_{11}\to+\infty$ on the side where $S>0$ and $U_{11}\to-\infty$ on the side where $S<0$. Across it $U_{\rm loc}$ does not exist as an ordinary integral.

The role of $b$ is seen from $A=v^{-1}$. The first column of $U$ solves $A_{11}U_{11}+(A_{r1}-b)^TU_{r1}=1$ and $(A_{r1}-b)U_{11}+(A_{rr}-P_{rr})U_{r1}=0$. Eliminating $U_{r1}$,
\begin{equation}
1/U^{\rm p}_{11}=A_{11}-(A_{r1}-b)^T(A_{rr}-P_{rr})^{-1}(A_{r1}-b).
\label{schur}
\end{equation}
In the full $1/W_{11}$ the same subtraction is compensated by the term $+|P_{11}|$, which the projector has removed.

The three schemes are now defined, with general bounds for disentanglement and weighting and the condition $S>0$ for the projector to give a repulsive interaction. What remains is their behaviour at small hybridization and long wavelengths, the numerical algorithm, and a worked example.
